# The temperature at which silicon's intrinsic density underflows double precision: a program that tests the result

```python
"""Temperature at which silicon's intrinsic density underflows a double.

Result under test: n_i = N(T) exp(-Eg/(2 k T)), N proportional to T^(3/2),
equals n_min when x = Eg/(2 k T) = 1.5 W((2/3) exp(2 L/3)), where
L = ln(N at kT=Eg/2) - ln(n_min), and W is the Lambert function.
N: geometric mean of conduction and valence effective densities of states.
Eg: gap; k: Boltzmann constant; theta = k T in hartree.
Masses are in electron masses, densities in cm^-3 unless labelled.
Material parameters are rough typical silicon values.
Hole bands are parabolic with low-temperature masses at every temperature,
which understates the valence density of states of warm silicon.
"""
import math
import sys
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import lambertw, logsumexp

K_EV = const.physical_constants["Boltzmann constant in eV/K"][0]
HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR_M = const.physical_constants["Bohr radius"][0]
BOHR_CM = BOHR_M * 100
BOHR_NM = BOHR_M * 1e9
TINY = sys.float_info.min
LOG_TINY = -1022 * math.log(2)

GAP = 1.17
M_LONG, M_TRANS = 0.92, 0.19
M_HEAVY, M_LIGHT = 0.49, 0.16
MC32 = 6 * math.sqrt(M_LONG * M_TRANS**2)
MV32 = M_HEAVY**1.5 + M_LIGHT**1.5


def theta(T):
    return K_EV * T / HARTREE


def band_density(mass32, T):
    """Effective density of states of one band edge, cm^-3."""
    return 2 * mass32 * (theta(T) / (2 * math.pi))**1.5 / BOHR_CM**3


def log_N(T):
    return 0.5 * math.log(band_density(MC32, T) * band_density(MV32, T))


def log_ni(T, gap=GAP):
    return log_N(T) - gap / (2 * K_EV * T)


def closed_T(log_min, gap=GAP, mv32=MV32):
    """Lambert-function solution for the threshold temperature."""
    L = (math.log(2) + 0.5 * math.log(MC32 * mv32)
         + 1.5 * math.log(gap / HARTREE / (4 * math.pi))
         - 3 * math.log(BOHR_CM) - log_min)
    x = 1.5 * lambertw(math.exp(2 * L / 3) / 1.5).real
    return gap / (2 * K_EV * x)


def lowest_true(predicate, low, high):
    """Bisection for the temperature above which predicate is true."""
    assert not predicate(low) and predicate(high)
    for _ in range(90):
        middle = 0.5 * (low + high)
        if predicate(middle):
            high = middle
        else:
            low = middle
    return high


def close(a, b, rel):
    assert abs(a - b) <= rel * abs(b), (a, b)


assert TINY == 2.0**-1022
T_star = closed_T(LOG_TINY)
x_star = GAP / (2 * K_EV * T_star)

# Effective densities of states from direct sums over k-space.
th = theta(T_star)
step = 0.4 * math.sqrt(M_LIGHT * th)
half = int(math.ceil(8 * math.sqrt(M_LONG * th) / step))
k2 = (step * np.arange(-half, half + 1))**2


def k_sum(mx, my, mz):
    """Full three-dimensional sum of Boltzmann factors, both spins."""
    energy = (k2[:, None, None] / (2 * mx) + k2[None, :, None] / (2 * my)
              + k2[None, None, :] / (2 * mz))
    total = np.exp(-energy / th).sum()
    return 2 * total * (step / (2 * math.pi))**3 / BOHR_CM**3


close(6 * k_sum(M_TRANS, M_TRANS, M_LONG), band_density(MC32, T_star), 1e-8)
holes_sum = k_sum(M_HEAVY, M_HEAVY, M_HEAVY) + k_sum(M_LIGHT, M_LIGHT, M_LIGHT)
close(holes_sum, band_density(MV32, T_star), 1e-8)

# Fermi-Dirac statistics with neutrality, in high precision.
mp.mp.dps = 30


def log_fermi_density(mass32, T, eta):
    """Log density; eta is Fermi level minus band edge, over k T.
    A factor exp(eta) is taken out so that quadrature sees order one."""
    scale = mp.e**eta
    integral = mp.quad(lambda s: 2 * s * s / (scale + mp.e**(s * s)),
                       [0, 2, 5, 12])
    states = mp.sqrt(2) * mass32 * mp.mpf(theta(T))**1.5 / mp.pi**2
    return eta + mp.log(states * integral / mp.mpf(BOHR_CM)**3)


gap_ratio = mp.mpf(GAP) / (mp.mpf(K_EV) * T_star)


def imbalance(level):
    return (log_fermi_density(MC32, T_star, level - gap_ratio)
            - log_fermi_density(MV32, T_star, -level))


level = mp.findroot(imbalance, (0.4 * gap_ratio, 0.6 * gap_ratio), tol=1e-20)
log_full = log_fermi_density(MC32, T_star, level - gap_ratio)
assert abs(log_full + 1022 * mp.log(2)) < 1e-8

# Thresholds found from what double precision really returns.


def ni_log_form(T):
    return math.exp(log_ni(T))


def ni_factored(T):
    return math.exp(log_N(T)) * math.exp(-GAP / (2 * K_EV * T))


close(lowest_true(lambda T: ni_log_form(T) >= TINY, 8, 12), T_star, 1e-11)
T_zero = closed_T(-1075 * math.log(2))
# Rounding of exp near half a subnormal unit limits the next two checks.
close(lowest_true(lambda T: ni_log_form(T) > 0, 7, 12), T_zero, 1e-4)
T_factored_zero = GAP / (2 * K_EV * 1075 * math.log(2))
T_found = lowest_true(lambda T: ni_factored(T) > 0, 8, 12)
close(T_found, T_factored_zero, 1e-4)
last_factored = ni_factored(T_found)
assert T_found > T_star and last_factored > TINY
T_exp = GAP / (2 * K_EV * -LOG_TINY)
close(lowest_true(lambda T: math.exp(-GAP / (2 * K_EV * T)) >= TINY, 8, 12),
      T_exp, 1e-11)
T_between = 9.10
assert ni_factored(T_between) == 0 and ni_log_form(T_between) > TINY
scan_error = max(abs(ni_factored(T) / ni_log_form(T) - 1)
                 for T in np.linspace(9.2, 9.3, 2001))
assert 1e-4 < scan_error < 1e-3

T_square = closed_T(LOG_TINY / 2)
close(lowest_true(lambda T: ni_log_form(T) * ni_log_form(T) >= TINY, 12, 25),
      T_square, 1e-11)
T_m3 = closed_T(LOG_TINY - math.log(1e6))
T_A3 = closed_T(LOG_TINY + math.log(1e24))
for factor, expected in ((1e6, T_m3), (1e-24, T_A3)):
    found = lowest_true(
        lambda T: math.exp(log_ni(T) + math.log(factor)) >= TINY, 8, 12)
    close(found, expected, 1e-11)

# Effect of freezing the densities of states at their 300 K value.
T_frozen = lowest_true(
    lambda T: math.exp(log_N(300) - GAP / (2 * K_EV * T)) >= TINY, 8, 12)
close(T_star / T_frozen, 1 + 1.5 * math.log(300 / T_star) / x_star, 1e-10)

# Sensitivities by finite differences.
h = 1e-4
slope_gap = (math.log(closed_T(LOG_TINY, GAP * math.exp(h)))
             - math.log(closed_T(LOG_TINY, GAP * math.exp(-h)))) / (2 * h)
close(slope_gap, x_star / (x_star + 1.5), 1e-7)
# N varies as the square root of mv32, hence the factor two.
slope_N = (math.log(closed_T(LOG_TINY, mv32=MV32 * math.exp(2 * h)))
           - math.log(closed_T(LOG_TINY, mv32=MV32 * math.exp(-2 * h)))) / (2*h)
close(slope_N, -1 / (x_star + 1.5), 1e-5)

# Ordinary electron density at 4 K, Fermi level 10 meV below the band.
T_cold, depth = 4.0, 0.010
u = (GAP / 2 - depth) / (K_EV * T_cold) - 0.5 * math.log(MV32 / MC32)
with np.errstate(all="ignore"):
    broken = np.exp(log_ni(T_cold)) * np.exp(u)
assert np.isnan(broken)
n_cold = math.exp(log_ni(T_cold) + u)
reference = float(mp.e**log_fermi_density(
    MC32, T_cold, -mp.mpf(depth) / (mp.mpf(K_EV) * T_cold)))
close(n_cold, reference, 1e-9)

# Neglected: temperature dependence of the gap, by the Varshni form.
VARSHNI_A, VARSHNI_B = 4.7e-4, 640.0


def gap_at(T):
    return GAP - VARSHNI_A * T * T / (T + VARSHNI_B)


T_varshni = brentq(lambda T: log_ni(T, gap_at(T)) - LOG_TINY, 8, 12,
                   xtol=1e-12)
assert abs(T_varshni / T_star - 1) < 1e-3
T_one = brentq(lambda T: log_ni(T, gap_at(T)), 100, 250)
T_warm_gap = closed_T(LOG_TINY, gap_at(300))
MV_ALT = 0.60
T_mass = closed_T(LOG_TINY, mv32=MV_ALT**1.5)
SPLIT_OFF = 0.044
log10_split = -SPLIT_OFF / (K_EV * T_star) / math.log(10)

# Neglected: confinement in a thin film with hard walls.
# Electron masses are those for walls normal to a cube axis. Holes keep their
# direction-averaged masses, which understates the heavy-hole confinement
# energy, and with it the gap increase and the film threshold.


def log_film_ni(T, width_nm, count):
    """Volume-averaged n_i of a film, summed over all subbands."""
    width, t = width_nm / BOHR_NM, theta(T)
    j2 = np.arange(1, count + 1, dtype=float)**2

    def channel(multiplicity, m_normal, m_plane):
        energies = math.pi**2 * j2 / (2 * m_normal * width**2)
        return (math.log(multiplicity * m_plane * t / math.pi)
                + logsumexp(-energies / t))

    electrons = np.logaddexp(
        channel(2, M_LONG, M_TRANS),
        channel(4, M_TRANS, math.sqrt(M_LONG * M_TRANS)))
    holes = np.logaddexp(channel(1, M_HEAVY, M_HEAVY),
                         channel(1, M_LIGHT, M_LIGHT))
    return (0.5 * (electrons + holes) - GAP / HARTREE / (2 * t)
            - math.log(width) - 3 * math.log(BOHR_CM))


# The depleted layer at each wall leaves a difference of order 0.001 here.
assert abs(log_film_ni(T_star, 20000, 20000) - log_ni(T_star)) < 3e-3
FILM = 5.0
T_film = brentq(lambda T: log_film_ni(T, FILM, 400) - LOG_TINY, 7, 13)
film_shift = (math.pi**2 / 2 * (BOHR_NM / FILM)**2
              * (1 / M_LONG + 1 / M_HEAVY) * HARTREE)
assert T_film > T_star

# Neglected: residual acceptors with freeze-out, degeneracy factor four.
# No compensating donors are included; even slight compensation lowers the
# hole density by many powers of ten.
N_ACC, E_ACC = 1e15, 0.045
kT = K_EV * T_star
Nv = band_density(MV32, T_star)
p_frozen = 2 * N_ACC / (1 + math.sqrt(
    1 + 16 * N_ACC * math.exp(E_ACC / kT) / Nv))


def acceptor_balance(mu):
    ionized = N_ACC / (1 + 4 * math.exp((E_ACC - mu) / kT))
    return math.log(Nv) - mu / kT - math.log(ionized)


mu_acc = brentq(acceptor_balance, 0, 0.2, xtol=1e-15)
close(Nv * math.exp(-mu_acc / kT), p_frozen, 1e-8)
log10_minority = (2 * log_ni(T_star) - math.log(p_frozen)) / math.log(10)

# Neglected: tunnelling through the gap in a strong field.
# The one-band triangular barrier overstates the exponent for crossing a gap.
FIELD, M_TUNNEL = 1.0, 0.15
field_au = FIELD * 1e8 * BOHR_M / HARTREE
gap_au = GAP / HARTREE
wkb = 4 * math.sqrt(2 * M_TUNNEL) * gap_au**1.5 / (3 * field_au)
path = gap_au / field_au
wkb_quad = 2 * quad(lambda z: math.sqrt(
    max(0.0, 2 * M_TUNNEL * (gap_au - field_au * z))), 0, path)[0]
close(wkb_quad, wkb, 1e-6)
assert wkb < x_star

print(f"Gap, low temperature: {GAP:.2f} eV")
print(f"Electron masses l, t: {M_LONG:.2f}, {M_TRANS:.2f} m_e")
print(f"Hole masses heavy, light: {M_HEAVY:.2f}, {M_LIGHT:.2f} m_e")
print(f"DOS masses c, v: {MC32**(2/3):.4f}, {MV32**(2/3):.4f} m_e")
print(f"Smallest normal double: {TINY:.4e}")
print(f"Its natural logarithm: {LOG_TINY:.3f}")
print(f"N at 300 K: {math.exp(log_N(300)):.4e} cm^-3")
print(f"Nc at threshold: {band_density(MC32, T_star):.4e} cm^-3")
print(f"Nv at threshold: {Nv:.4e} cm^-3")
print(f"N at threshold: {math.exp(log_N(T_star)):.4e} cm^-3")
print(f"ln(N in cm^-3) at threshold: {log_N(T_star):.3f}")
print(f"x = Eg/2kT at threshold: {x_star:.3f}")
print(f"L = x + 1.5 ln x: {x_star + 1.5 * math.log(x_star):.3f}")
print(f"kT at threshold: {kT:.4e} eV")
print(f"THRESHOLD, cm^-3 storage: {T_star:.4f} K")
print(f"Estimate without prefactor: {T_exp:.4f} K")
print(f"Estimate with N frozen at 300 K: {T_frozen:.4f} K")
print(f"Shift from N(T): {100 * (T_star / T_frozen - 1):.3f} percent")
print(f"n_i rounds to zero below: {T_zero:.4f} K")
print(f"Factored code gives zero below: {T_found:.4f} K")
print(f"Last nonzero factored value: {last_factored:.3e} cm^-3")
print(f"Log-form n_i at {T_between:.2f} K: {ni_log_form(T_between):.3e} cm^-3")
print(f"Factored n_i at {T_between:.2f} K: {ni_factored(T_between):.1f} cm^-3")
print(f"Worst factored error, 9.2-9.3 K: {scan_error:.2e} relative")
print(f"n_i squared underflows below: {T_square:.4f} K")
print(f"Threshold, m^-3 storage: {T_m3:.4f} K")
print(f"Threshold, angstrom^-3 storage: {T_A3:.4f} K")
print(f"d ln T / d ln Eg: {slope_gap:.5f}")
print(f"d ln T / d ln N: {slope_N:.6f}")
print(f"Cold test temperature: {T_cold:.1f} K")
print(f"Fermi level below band: {depth:.3f} eV")
print(f"ln(n_i in cm^-3), cold test: {log_ni(T_cold):.2f}")
print(f"Exponent u, cold test: {u:.2f}")
print(f"Factored cold density: {broken}")
print(f"Log-form cold density: {n_cold:.3e} cm^-3")
print(f"Varshni parameters: {VARSHNI_A:.1e} eV/K, {VARSHNI_B:.0f} K")
print(f"Threshold change, Varshni gap: {T_varshni - T_star:.2e} K")
print(f"Varshni gap at 300 K: {gap_at(300):.4f} eV")
print(f"Threshold if 300 K gap is misused: {T_warm_gap:.4f} K")
print(f"One pair per cm^3, Varshni gap: {T_one:.1f} K")
print(f"Threshold, hole DOS mass {MV_ALT:.2f} m_e: {T_mass:.4f} K")
print(f"Split-off energy: {SPLIT_OFF:.3f} eV")
print(f"log10 split-off Boltzmann factor: {log10_split:.1f}")
print(f"log10(n_i/N) at threshold: {-x_star / math.log(10):.1f}")
print(f"Film thickness: {FILM:.1f} nm")
print(f"Film gap increase, averaged hole mass: {film_shift:.4f} eV")
print(f"Threshold in film, averaged hole mass: {T_film:.3f} K")
print(f"Acceptors: {N_ACC:.1e} cm^-3, level {E_ACC:.3f} eV")
print(f"Holes at threshold, uncompensated acceptors: {p_frozen:.3e} cm^-3")
print(f"log10(minority electrons in cm^-3): {log10_minority:.1f}")
print(f"Tunnelling field: {FIELD:.1f} MV/cm, mass {M_TUNNEL:.2f} m_e")
print(f"One-band WKB tunnelling exponent: {wkb:.1f}")
print("finished without a failed check")
```

Printed output:

```
Gap, low temperature: 1.17 eV
Electron masses l, t: 0.92, 0.19 m_e
Hole masses heavy, light: 0.49, 0.16 m_e
DOS masses c, v: 1.0614, 0.5492 m_e
Smallest normal double: 2.2251e-308
Its natural logarithm: -708.396
N at 300 K: 1.6741e+19 cm^-3
Nc at threshold: 1.4455e+17 cm^-3
Nv at threshold: 5.3804e+16 cm^-3
N at threshold: 8.8190e+16 cm^-3
ln(N in cm^-3) at threshold: 39.018
x = Eg/2kT at threshold: 747.415
L = x + 1.5 ln x: 757.340
kT at threshold: 7.8270e-04 eV
THRESHOLD, cm^-3 storage: 9.0828 K
Estimate without prefactor: 9.5831 K
Estimate with N frozen at 300 K: 9.0195 K
Shift from N(T): 0.702 percent
n_i rounds to zero below: 8.6581 K
Factored code gives zero below: 9.1106 K
Last nonzero factored value: 4.377e-307 cm^-3
Log-form n_i at 9.10 K: 9.139e-308 cm^-3
Factored n_i at 9.10 K: 0.0 cm^-3
Worst factored error, 9.2-9.3 K: 6.65e-04 relative
n_i squared underflows below: 17.2224 K
Threshold, m^-3 storage: 8.9183 K
Threshold, angstrom^-3 storage: 9.8064 K
d ln T / d ln Eg: 0.99800
d ln T / d ln N: -0.001335
Cold test temperature: 4.0 K
Fermi level below band: 0.010 eV
ln(n_i in cm^-3), cold test: -1659.37
Exponent u, cold test: 1668.64
Factored cold density: nan
Log-form cold density: 1.063e+04 cm^-3
Varshni parameters: 4.7e-04 eV/K, 640 K
Threshold change, Varshni gap: -4.63e-04 K
Varshni gap at 300 K: 1.1250 eV
Threshold if 300 K gap is misused: 8.7342 K
One pair per cm^3, Varshni gap: 155.0 K
Threshold, hole DOS mass 0.60 m_e: 9.0820 K
Split-off energy: 0.044 eV
log10 split-off Boltzmann factor: -24.4
log10(n_i/N) at threshold: -324.6
Film thickness: 5.0 nm
Film gap increase, averaged hole mass: 0.0470 eV
Threshold in film, averaged hole mass: 9.433 K
Acceptors: 1.0e+15 cm^-3, level 0.045 eV
Holes at threshold, uncompensated acceptors: 1.202e+03 cm^-3
log10(minority electrons in cm^-3): -618.4
Tunnelling field: 1.0 MV/cm, mass 0.15 m_e
One-band WKB tunnelling exponent: 33.5
finished without a failed check
```
